# Interface-trap conductance of a MOS capacitor from measured capacitance and conductance: test program

```python
# Result under test: the semiconductor-branch loss of a MOS capacitor is
#   Gp/w = w*Gm*Cox^2 / (Gm^2 + w^2*(Cox-Cm)^2),
# where Cm, Gm are the measured parallel capacitance and conductance,
# Cox is the series oxide capacitance and w the angular frequency.
# In depletion, with no other loss, Gp is the interface-trap conductance.
# Capacitances are in F/cm2, conductances in S/cm2, lengths in cm.
# Dit: trap density per cm2 and eV; tau: 1/(cross section*speed*density).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

q = const.e
eps0 = const.epsilon_0 / 100
# Rough typical inputs for thermally oxidized n-type silicon
temperature = 300.0
tox = 10e-7
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
doping, bending = 1e16, 0.20
Dit, cross_section, speed = 1e11, 1e-15, 2e7
area, mobility, ni = 1e-3, 1200.0, 1e10

vT = const.k * temperature / q
Cox = eps_ox / tox
qD = q * Dit
v_surface = bending / vT
n_surface = doping * np.exp(-v_surface)
tau = 1 / (cross_section * speed * n_surface)
debye = np.sqrt(eps_si * vT / (q * doping))
field_scaled = np.sqrt(2 * (np.exp(-v_surface) + v_surface - 1))
CD = eps_si / debye * (1 - np.exp(-v_surface)) / field_scaled


def poisson_field(v_end):
    """Integrate Poisson's equation from the neutral bulk to the surface."""
    def reach(x, y):
        return y[0] - v_end
    reach.terminal = True
    sol = solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])], (0, 60),
                    [1e-6, 1e-6], events=reach, rtol=1e-10, atol=1e-13)
    return sol.y_events[0][0][1]


CD_numeric = eps_si / debye * (poisson_field(v_surface + 0.02)
                              - poisson_field(v_surface - 0.02)) / 0.04
assert np.isclose(CD_numeric, CD, rtol=1e-4)


def extract_loss(w, Cm, Gm, oxide=Cox):
    return w * Gm * oxide**2 / (Gm**2 + w**2 * (oxide - Cm)**2)


def extract_cap(w, Cm, Gm):
    g = Gm / w
    return Cox * (Cm * (Cox - Cm) - g**2) / (g**2 + (Cox - Cm)**2)


def trap_loss(w):
    x = w * tau
    return qD * np.log1p(x**2) / (2 * x)


energy = np.linspace(-40, 40, 1601)
occupancy = 1 / (1 + np.exp(energy))


def meter(w, resistance=0.0, leakage=0.0):
    """Circuit reading, with trap response summed over energy."""
    response = occupancy * (1 - occupancy) / (1 + 1j * w * tau * occupancy)
    branch = CD + qD * np.sum(response) * (energy[1] - energy[0])
    impedance = (1 / (leakage + 1j * w * Cox) + 1 / (1j * w * branch)
                 + resistance)
    Y = 1 / impedance
    return Y.imag / w, Y.real


# Extraction over a wide frequency range against the analytic trap response
for w in 2 * np.pi * np.logspace(2, 6.3, 25):
    reading = meter(w)
    assert np.isclose(extract_loss(w, *reading), trap_loss(w), rtol=1e-6)
    expected_cap = CD + qD * np.arctan(w * tau) / (w * tau)
    assert np.isclose(extract_cap(w, *reading), expected_cap, rtol=1e-6)

# Peak: stationary condition against a search on the extracted data
x_peak = brentq(lambda x: 2*x*x/(1 + x*x) - np.log1p(x*x), 1, 4)
height = np.log1p(x_peak**2) / (2 * x_peak)


def find_peak(function):
    found = minimize_scalar(lambda s: -function(10**s) / qD,
                            bounds=(3.5, 7), method="bounded",
                            options={"xatol": 1e-8})
    return 10**found.x, -found.fun * qD


w_peak, loss_peak = find_peak(lambda w: extract_loss(w, *meter(w)))
w_raw, loss_raw = find_peak(lambda w: meter(w)[1] / w)
assert np.isclose(w_peak * tau, x_peak, rtol=1e-3)
assert np.isclose(loss_peak, height * qD, rtol=1e-6)
assert w_raw > w_peak and loss_raw < loss_peak


def lock_in(amplitude, w):
    """Time integration of nonlinear capture and emission, then lock-in."""
    dx = 0.5
    levels = np.arange(-12, 12, dx) + dx / 2
    f0 = 1 / (1 + np.exp(levels))
    emission = np.exp(levels)
    scaled_w = w * tau
    period = 2 * np.pi / scaled_w
    coupling = qD * dx / (Cox + CD)

    def potential(t, change):
        drive = Cox * amplitude * np.sin(scaled_w * t) / vT
        return drive / (Cox + CD) - coupling * np.sum(change, axis=0)

    def rate(t, change):
        f = f0 + change
        return np.exp(potential(t, change)) * (1 - f) - emission * f

    def jacobian(t, change):
        n = np.exp(potential(t, change))
        shared = np.outer(1 - f0 - change, np.ones(len(f0)))
        return -np.diag(n + emission) - n * coupling * shared

    times = 5 * period + np.arange(200) * period / 200
    sol = solve_ivp(rate, (0, 6 * period), np.zeros(len(f0)),
                    method="Radau", jac=jacobian, t_eval=times,
                    max_step=period / 100, rtol=1e-7, atol=1e-10)
    assert sol.success
    gate = amplitude * np.sin(scaled_w * times)
    charge = Cox * (gate - vT * potential(times, sol.y))
    phase = np.exp(-1j * scaled_w * times)
    Y = 1j * w * np.sum(charge * phase) / np.sum(gate * phase)
    return Y.imag / w, Y.real


loss_time = extract_loss(w_peak, *lock_in(0.001, w_peak))
assert np.isclose(loss_time, trap_loss(w_peak), rtol=1e-3)
loss_large = extract_loss(w_peak, *lock_in(0.030, w_peak))

# Sensitivity to the assumed oxide capacitance
reading_peak = meter(w_peak)
Cp_peak = extract_cap(w_peak, *reading_peak)
step = 1e-4
slope = (np.log(extract_loss(w_peak, *reading_peak, Cox * (1 + step)))
         - np.log(extract_loss(w_peak, *reading_peak, Cox * (1 - step))))
slope /= np.log((1 + step) / (1 - step))
assert np.isclose(slope, -2 * Cp_peak / Cox, rtol=1e-5)
loss_low_oxide = extract_loss(w_peak, *reading_peak, 0.95 * Cox)

# Substrate spreading resistance under a circular gate
resistivity = 1 / (q * mobility * doping)
spreading = resistivity / (4 * np.sqrt(area / np.pi))
r_area = spreading * area
resistance_error = []
for w in (w_peak, 2 * np.pi * 1e6):
    true = trap_loss(w)
    Cp = extract_cap(w, *meter(w))
    added = extract_loss(w, *meter(w, resistance=r_area)) - true
    assert np.isclose(added, r_area * w * (Cp**2 - true**2), rtol=0.01)
    resistance_error.append(100 * added / true)

# Gate leakage that changes the extracted peak by one percent
leak_limit = brentq(lambda g: extract_loss(
    w_peak, *meter(w_peak, leakage=g)) / loss_peak - 1.01, 0, 0.01)
leak_estimate = (0.01 * w_peak * loss_peak * Cox**2
                 / (Cp_peak**2 - loss_peak**2))
assert np.isclose(leak_limit, leak_estimate, rtol=0.02)

# Order-of-magnitude tunnelling: rough barrier, mass and channel density
barrier_eV, mass_ratio, channels = 3.1, 0.42, 1e15
decay = np.sqrt(2 * mass_ratio * const.m_e * barrier_eV * q) / const.hbar
tunnel_exponent = 2 * decay * tox / 100
tunnel_G = 2 * q**2 / const.h * channels * np.exp(-tunnel_exponent)
assert tunnel_G < leak_limit

# Oxide field: depletion charge plus all gap traps charged, as an upper size
gap_eV = 1.12
depletion_charge = eps_si * vT / debye * field_scaled
oxide_field = (depletion_charge + qD * gap_eV) / eps_ox / 1e6
hole_ratio = (ni / n_surface)**2

# Gaussian surface-potential fluctuations, independent parallel patches
spread = 0.050
z = np.linspace(-6, 6, 601)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()
w_patch, loss_patch = find_peak(
    lambda w: np.sum(weight * trap_loss(w * np.exp(z * spread / vT))))
assert loss_patch < loss_peak

nF, kHz = 1e9, 1 / (2 * np.pi * 1e3)
print(f"Temperature: {temperature:.0f} K")
print(f"Oxide thickness: {tox*1e7:.1f} nm")
print(f"Relative permittivity, oxide: {eps_ox/eps0:.1f}")
print(f"Relative permittivity, silicon: {eps_si/eps0:.1f}")
print(f"Donor density: {doping:.2e} cm^-3")
print(f"Band bending: {bending:.2f} V")
print(f"Input Dit: {Dit:.3e} cm^-2 eV^-1")
print(f"Capture cross section: {cross_section:.1e} cm^2")
print(f"Thermal speed: {speed:.1e} cm/s")
print(f"Gate area: {area:.1e} cm^2")
print(f"Thermal voltage: {vT*1e3:.3f} mV")
print(f"Surface electron density: {n_surface:.3e} cm^-3")
print(f"Trap time tau: {tau*1e6:.3f} us")
print(f"Cox: {Cox*nF:.4f} nF/cm^2")
print(f"CD: {CD*nF:.4f} nF/cm^2")
print(f"q*Dit: {qD*nF:.4f} nF/cm^2")
print("f [kHz], Cm [nF/cm^2], Gm [uS/cm^2], Gp/w [nF/cm^2]")
for f_kHz in (1, 10, 30, 100, 1000):
    w = 2 * np.pi * f_kHz * 1e3
    Cm, Gm = meter(w)
    print(f"{f_kHz:5d} {Cm*nF:10.4f} {Gm*1e6:11.4f} "
          f"{extract_loss(w, Cm, Gm)*nF:9.4f}")
w = 2 * np.pi * 30e3
Cm, Gm = meter(w)
print(f"30 kHz: w = {w:.5e} rad/s")
print(f"30 kHz: Gm/w = {Gm/w*nF:.4f} nF/cm^2")
print(f"30 kHz: Cox-Cm = {(Cox-Cm)*nF:.4f} nF/cm^2")
denominator = ((Gm / w)**2 + (Cox - Cm)**2) * nF**2
print(f"30 kHz: denominator = {denominator:.2f} (nF/cm^2)^2")
print(f"30 kHz: Cp = {extract_cap(w, Cm, Gm)*nF:.4f} nF/cm^2")
print(f"Peak w*tau: {x_peak:.4f}; Gp/(w*q*Dit): {height:.4f}")
print(f"Corrected peak frequency: {w_peak*kHz:.3f} kHz")
print(f"Corrected peak Gp/w: {loss_peak*nF:.4f} nF/cm^2")
print(f"Dit from corrected peak: {loss_peak/(q*height):.3e} cm^-2 eV^-1")
print(f"Raw peak frequency: {w_raw*kHz:.3f} kHz")
print(f"Raw peak Gm/w: {loss_raw*nF:.4f} nF/cm^2")
print(f"Dit from raw peak: {loss_raw/(q*height):.3e} cm^-2 eV^-1")
print(f"Time-domain Gp/w, 1 mV gate: {loss_time*nF:.4f} nF/cm^2")
print(f"Change at 30 mV gate: {100*(loss_large/loss_peak-1):.2f} %")
print(f"Sensitivity to Cox at peak: {slope:.4f}")
print(f"Change if Cox is 5% low: {100*(loss_low_oxide/loss_peak-1):.2f} %")
print(f"Rough electron mobility: {mobility:.0f} cm^2/Vs")
print(f"Spreading resistance: {spreading:.2f} ohm")
print(f"Its error at peak: {resistance_error[0]:.3f} %")
print(f"Its error at 1 MHz: {resistance_error[1]:.2f} %")
print(f"Leakage for 1% error: {leak_limit*1e6:.1f} uS/cm^2")
print(f"Tunnel barrier: {barrier_eV:.1f} eV; mass: {mass_ratio:.2f} m_e")
print(f"Tunnel channel density: {channels:.1e} cm^-2")
print(f"Tunnelling exponent: {tunnel_exponent:.1f}")
print(f"Tunnelling estimate: {tunnel_G*1e6:.1e} uS/cm^2")
print(f"Oxide field, upper size: {oxide_field:.3f} MV/cm")
print(f"Rough ni: {ni:.1e} cm^-3; gap: {gap_eV:.2f} eV")
print(f"Surface hole/electron ratio: {hole_ratio:.1e}")
print(f"Potential fluctuation, std: {spread*1e3:.0f} mV")
print(f"Its peak change: {100*(loss_patch/loss_peak-1):.1f} %")
print(f"Its peak frequency: {w_patch*kHz:.2f} kHz")
print("all good")
```

It prints:

```
Temperature: 300 K
Oxide thickness: 10.0 nm
Relative permittivity, oxide: 3.9
Relative permittivity, silicon: 11.7
Donor density: 1.00e+16 cm^-3
Band bending: 0.20 V
Input Dit: 1.000e+11 cm^-2 eV^-1
Capture cross section: 1.0e-15 cm^2
Thermal speed: 2.0e+07 cm/s
Gate area: 1.0e-03 cm^2
Thermal voltage: 25.852 mV
Surface electron density: 4.367e+12 cm^-3
Trap time tau: 11.450 us
Cox: 345.3133 nF/cm^2
CD: 68.9993 nF/cm^2
q*Dit: 16.0218 nF/cm^2
f [kHz], Cm [nF/cm^2], Gm [uS/cm^2], Gp/w [nF/cm^2]
    1    68.2062      2.3260    0.5749
   10    66.8758    189.7657    4.6447
   30    63.3190    808.8190    6.4327
  100    59.7395   1897.7765    4.4158
 1000    57.7504   4149.2317    0.9522
30 kHz: w = 1.88496e+05 rad/s
30 kHz: Gm/w = 4.2909 nF/cm^2
30 kHz: Cox-Cm = 281.9943 nF/cm^2
30 kHz: denominator = 79539.19 (nF/cm^2)^2
30 kHz: Cp = 77.4388 nF/cm^2
Peak w*tau: 1.9803; Gp/(w*q*Dit): 0.4024
Corrected peak frequency: 27.525 kHz
Corrected peak Gp/w: 6.4467 nF/cm^2
Dit from corrected peak: 1.000e+11 cm^-2 eV^-1
Raw peak frequency: 28.806 kHz
Raw peak Gm/w: 4.2930 nF/cm^2
Dit from raw peak: 6.659e+10 cm^-2 eV^-1
Time-domain Gp/w, 1 mV gate: 6.4461 nF/cm^2
Change at 30 mV gate: -7.58 %
Sensitivity to Cox at peak: -0.4513
Change if Cox is 5% low: 2.42 %
Rough electron mobility: 1200 cm^2/Vs
Spreading resistance: 7.29 ohm
Its error at peak: 0.118 %
Its error at 1 MHz: 23.12 %
Leakage for 1% error: 220.4 uS/cm^2
Tunnel barrier: 3.1 eV; mass: 0.42 m_e
Tunnel channel density: 1.0e+15 cm^-2
Tunnelling exponent: 116.9
Tunnelling estimate: 1.3e-34 uS/cm^2
Oxide field, upper size: 0.122 MV/cm
Rough ni: 1.0e+10 cm^-3; gap: 1.12 eV
Surface hole/electron ratio: 5.2e-06
Potential fluctuation, std: 50 mV
Its peak change: -39.9 %
Its peak frequency: 33.58 kHz
all good
```
